**Intermolecular Coulombic decay in an ammonia pair: energy balance and pair effects**

The program evaluates $E_e=I_\text{in}-2I_\text{out}-e^2/(4\pi\varepsilon_0R)$, where $I_\text{in}$ and $I_\text{out}$ are the inner- and outer-valence ionization energies of NH3 and $R$ is the N–N distance. At 3.3 Å the point-charge estimate is 2.01 eV in the cc-pVTZ basis, 0.71 eV lower than in cc-pVDZ. The program asserts that this energy is positive and that $I_\text{in}$ lies below the double ionization energy of one molecule. It also asserts that the outer ionization energy agrees within 0.3 eV with a difference of coupled cluster energies, and the inner one within 2 eV with a mean-field hole state. At 30 Å, the Hartree–Fock repulsion $W$ of the two ions must match the point-charge and charge–dipole terms within 2 meV. The ion–neutral energy $V$ must agree within 0.2 eV with a fully relaxed calculation for a hole on molecule A; no such comparison is made for B. With $V$ and $W$ included, the electron energy is about 2.6 eV for a hole on A and about 1.5 eV for a hole on B. The value for B rests on an unrelaxed product energy for $V$; relaxation of the pair would lower it by roughly 0.2 eV, to about 1.3 eV.

## Numerical check

```python
# Result under test: interatomic (intermolecular) Coulombic decay in a pair
# of equal molecules emits an electron of energy
#     E_e = I_in - 2*I_out - e^2/(4 pi eps0 R)
# I_in, I_out: vertical inner- and outer-valence ionization energies,
# R: distance between the molecules (N-N distance of two NH3 molecules).
# The point-charge term is compared with Hartree-Fock energies of the pair.
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from pyscf import gto, scf, cc, lib
from pyscf.cc import eom_rccsd

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom

# Inputs: rough geometry of ammonia and of a hydrogen-bonded pair
R = 3.3
R_FAR = 30.0
BOND = 1.01
ANGLE = 107.0
WAVELENGTH = 13.5

sin_b = 2 / np.sqrt(3) * np.sin(np.radians(ANGLE / 2))
cos_b = np.sqrt(1 - sin_b**2)
phi = 2 * np.pi * np.arange(3) / 3
hydrogens = BOND * np.column_stack(
    [sin_b * np.cos(phi), sin_b * np.sin(phi), -cos_b * np.ones(3)])
xyz_a = np.vstack([np.zeros(3), hydrogens])       # lone pair along +z
turn = np.array([[cos_b, 0, sin_b], [0, 1, 0], [-sin_b, 0, cos_b]])
xyz_b = xyz_a @ turn.T                            # one N-H bond along -z


def molecule(xyz, basis, charge=0, spin=0):
    symbols = ["N", "H", "H", "H"] * (len(xyz) // 4)
    atoms = [(s, tuple(p)) for s, p in zip(symbols, xyz)]
    return gto.M(atom=atoms, basis=basis, charge=charge, spin=spin,
                 unit="Angstrom", verbose=0)


def hole_scf(mol, orbitals=None, occupation=None, eri=None, charge_z=None):
    """UHF; with a reference, occupation follows maximum overlap.
    charge_z: position on the z axis of an external unit charge."""
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-9
    mf.max_cycle = 150
    if eri is not None:
        mf._eri = eri
    if charge_z is not None:
        with mol.with_rinv_origin((0.0, 0.0, charge_z / BOHR)):
            core = scf.hf.get_hcore(mol) - mol.intor("int1e_rinv")
        mf.get_hcore = lambda *args: core
    guess = None
    if orbitals is not None:
        guess = np.array([(c * n) @ c.T
                          for c, n in zip(orbitals, occupation)])
        mf = scf.addons.mom_occ(mf, orbitals, occupation)
    mf.kernel(guess)
    assert mf.converged
    return {"energy": mf.e_tot, "mo": np.array(mf.mo_coeff),
            "occ": np.array(mf.mo_occ, dtype=float),
            "dm": np.array(mf.make_rdm1())}


def fragment_states(xyz, basis, neighbour_z):
    neutral = hole_scf(molecule(xyz, basis))
    states = {"neutral": neutral}
    for name, orbital in (("inner", 1), ("outer", 4)):
        occ = neutral["occ"].copy()
        occ[1, orbital] = 0
        states[name] = hole_scf(molecule(xyz, basis, 1, 1),
                                neutral["mo"], occ)
    polarized = hole_scf(molecule(xyz, basis), charge_z=neighbour_z)
    return states, polarized


def pair_molecule(basis, distance, charge):
    xyz = np.vstack([xyz_a, xyz_b + np.array([0, 0, distance])])
    return molecule(xyz, basis, charge, charge)


def joined_orbitals(state_a, state_b):
    mo = np.array([block_diag(state_a["mo"][s], state_b["mo"][s])
                   for s in (0, 1)])
    return mo, np.hstack([state_a["occ"], state_b["occ"]])


def relaxed_energy(state_a, state_b, basis, distance, charge, eri=None):
    mo, occ = joined_orbitals(state_a, state_b)
    mol = pair_molecule(basis, distance, charge)
    return hole_scf(mol, mo, occ, eri)["energy"]


def product_energy(state_a, state_b, basis, eri):
    """Energy of the antisymmetrized product, without iteration."""
    mo, occ = joined_orbitals(state_a, state_b)
    mol = pair_molecule(basis, R, 1)
    overlap = mol.intor("int1e_ovlp")
    density = []
    for s in (0, 1):
        filled = mo[s][:, occ[s] > 0]
        metric = filled.T @ overlap @ filled
        density.append(filled @ np.linalg.solve(metric, filled.T))
    density = np.array(density)
    electrons = np.einsum("sij,ji->", density, overlap)
    assert abs(electrons - mol.nelectron) < 1e-6
    mf = scf.UHF(mol)
    mf._eri = eri
    return mf.energy_tot(density)


def environment(basis):
    """Repulsion W of two outer-hole ions; ion-neutral energies V."""
    a, polarized_a = fragment_states(xyz_a, basis, R)
    b, polarized_b = fragment_states(xyz_b, basis, -R)
    for name in a:                                # rotation changes nothing
        assert abs(a[name]["energy"] - b[name]["energy"]) < 1e-5
    eri = pair_molecule(basis, R, 0).intor("int2e", aosym="s8")
    w = relaxed_energy(a["outer"], b["outer"], basis, R, 2, eri)
    w -= a["outer"]["energy"] + b["outer"]["energy"]
    v_a = product_energy(a["inner"], polarized_b, basis, eri)
    v_a -= a["inner"]["energy"] + b["neutral"]["energy"]
    v_b = product_energy(polarized_a, b["inner"], basis, eri)
    v_b -= a["neutral"]["energy"] + b["inner"]["energy"]
    return a, b, np.array([w, v_a, v_b]) * HARTREE


def ionization_energies(basis):
    """Full diagonalization of the IP-EOM-CCSD matrix, frozen N 1s."""
    mf = scf.RHF(molecule(xyz_a, basis)).run(conv_tol=1e-10)
    solver = cc.CCSD(mf, frozen=1).run()
    assert mf.converged and solver.converged
    eom = eom_rccsd.EOMIP(solver)
    matvec, _ = eom.gen_matvec()
    size = eom.vector_size()
    matrix = np.array(matvec(list(np.eye(size)))).T
    values, vectors = np.linalg.eig(matrix)
    share = np.abs(vectors[:4])**2                # one-hole amplitudes
    inner, outer = np.argmax(share[0]), np.argmax(share[3])
    assert max(abs(values[inner].imag), abs(values[outer].imag)) < 1e-6
    return (values[inner].real * HARTREE, values[outer].real * HARTREE,
            share[0, inner])


def ccsd_total(charge, spin):
    mf = scf.UHF(molecule(xyz_a, "cc-pvdz", charge, spin))
    mf.max_cycle = 150
    mf.kernel()
    solver = cc.UCCSD(mf, frozen=1)
    solver.max_cycle = 150
    solver.kernel()
    assert mf.converged and solver.converged
    return solver.e_tot * HARTREE


# Ionization energies and their independent checks
in_dz, out_dz, share_dz = ionization_energies("cc-pvdz")
i_in, i_out, share = ionization_energies("cc-pvtz")
e_neutral = ccsd_total(0, 0)
out_difference = ccsd_total(1, 1) - e_neutral
double_singlet = ccsd_total(2, 0) - e_neutral
double_triplet = ccsd_total(2, 2) - e_neutral
double_min = min(double_singlet, double_triplet)
assert abs(out_difference - out_dz) < 0.3   # two different CCSD treatments
assert share > 0.5 and share_dz > 0.5       # a main line, not a satellite
assert double_min > in_dz                   # decay in one molecule closed

# Point-charge estimate
repulsion = COULOMB / R
e_point = i_in - 2 * i_out - repulsion
e_point_dz = in_dz - 2 * out_dz - repulsion
assert e_point > 0
r_min = COULOMB / (i_in - 2 * i_out)

# Whole-pair calculations in two basis sets
frag_a, frag_b, env_dz = environment("cc-pvdz")
_, _, env = environment("aug-cc-pvdz")
inner_scf = (frag_a["inner"]["energy"]
             - frag_a["neutral"]["energy"]) * HARTREE
# Mean-field hole state lacks the change of correlation energy (eV scale)
assert abs(inner_scf - in_dz) < 2.0

# Product energy against full relaxation of the pair, hole on A.
# The product lacks charge transfer and polarization of the ion (0.1 eV scale)
v_relaxed = relaxed_energy(frag_a["inner"], frag_b["neutral"],
                           "cc-pvdz", R, 1)
v_relaxed = (v_relaxed - frag_a["inner"]["energy"]
             - frag_b["neutral"]["energy"]) * HARTREE
assert abs(v_relaxed - env_dz[1]) < 0.2


def ion_dipole(xyz, state):
    mol = molecule(xyz, "cc-pvdz", 1, 1)
    nuclear = mol.atom_charges() @ mol.atom_coords()[:, 2]
    z_matrix = mol.intor("int1e_r")[2]
    return nuclear - np.sum((state["dm"][0] + state["dm"][1]) * z_matrix)


mu_a = ion_dipole(xyz_a, frag_a["outer"])
mu_b = ion_dipole(xyz_b, frag_b["outer"])
w_far = relaxed_energy(frag_a["outer"], frag_b["outer"],
                       "cc-pvdz", R_FAR, 2)
w_far = (w_far - frag_a["outer"]["energy"]
         - frag_b["outer"]["energy"]) * HARTREE
point_far = COULOMB / R_FAR
dipole_far = (mu_a - mu_b) / (R_FAR / BOHR)**2 * HARTREE
# The remainder is of quadrupole order, below about 2 meV at this distance
assert abs(w_far - point_far - dipole_far) < 0.002

w_near, v_a, v_b = env
shift_a = v_a - (w_near - repulsion)
shift_b = v_b - (w_near - repulsion)
photon = const.h * const.c / (WAVELENGTH * 1e-9) / const.e

print(f"N-N distance R: {R:.2f} angstrom")
print(f"N-H bond: {BOND:.2f} angstrom; H-N-H angle: {ANGLE:.1f} deg")
print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print("Ionization energies, IP-EOM-CCSD, frozen N 1s")
print(f"  inner 2a1, cc-pVDZ: {in_dz:.2f} eV")
print(f"  inner 2a1, cc-pVTZ: {i_in:.2f} eV")
print(f"  outer 3a1, cc-pVDZ: {out_dz:.2f} eV")
print(f"  outer 3a1, cc-pVTZ: {i_out:.2f} eV")
print(f"  squared 2a1 amplitude of inner root, cc-pVTZ: {share:.2f}")
print("Checks in cc-pVDZ")
print(f"  outer, difference of CCSD energies: {out_difference:.2f} eV")
print(f"  inner, difference of UHF energies: {inner_scf:.2f} eV")
print(f"  UHF minus EOM, inner: {inner_scf - in_dz:.2f} eV")
print("Double ionization of one molecule, CCSD, cc-pVDZ")
print(f"  singlet: {double_singlet:.2f} eV")
print(f"  triplet: {double_triplet:.2f} eV")
print("Point-charge estimate, cc-pVTZ")
print(f"  two outer ionizations: {2 * i_out:.2f} eV")
print(f"  energy before repulsion: {i_in - 2 * i_out:.2f} eV")
print(f"  repulsion at R: {repulsion:.2f} eV")
print(f"  ICD electron energy: {e_point:.2f} eV")
print(f"  ICD electron energy: {e_point * const.e * 1e19:.2f} e-19 J")
print(f"  same in cc-pVDZ: {e_point_dz:.2f} eV")
print(f"  basis shift, TZ minus DZ: {e_point - e_point_dz:.2f} eV")
print(f"  opening distance R_min: {r_min:.2f} angstrom")
print("Pair effects at R, HF, aug-cc-pVDZ (cc-pVDZ in brackets)")
print(f"  ion-ion repulsion W: {w_near:.2f} ({env_dz[0]:.2f}) eV")
print(f"  ion-neutral V, hole on A: {v_a:.2f} ({env_dz[1]:.2f}) eV")
print(f"  ion-neutral V, hole on B: {v_b:.2f} ({env_dz[2]:.2f}) eV")
print(f"  fully relaxed V, hole on A, cc-pVDZ: {v_relaxed:.2f} eV")
print(f"  W minus point-charge value: {w_near - repulsion:.2f} eV")
print(f"  correction to E_e, hole on A: {shift_a:.2f} eV")
print(f"  correction to E_e, hole on B: {shift_b:.2f} eV")
print(f"  corrected E_e, hole on A: {e_point + shift_a:.2f} eV")
print(f"  corrected E_e, hole on B: {e_point + shift_b:.2f} eV")
print(f"Far test at {R_FAR:.0f} angstrom, UHF, cc-pVDZ")
print(f"  W from pair energies: {w_far:.4f} eV")
print(f"  point charges: {point_far:.4f} eV")
print(f"  charge-dipole term: {dipole_far:.4f} eV")
print(f"Photon at {WAVELENGTH:.1f} nm: {photon:.1f} eV")
print(f"First photoelectron from 2a1: {photon - i_in:.1f} eV")
print("checks complete")
```

Running it gives:

```
N-N distance R: 3.30 angstrom
N-H bond: 1.01 angstrom; H-N-H angle: 107.0 deg
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
Ionization energies, IP-EOM-CCSD, frozen N 1s
  inner 2a1, cc-pVDZ: 27.52 eV
  inner 2a1, cc-pVTZ: 27.77 eV
  outer 3a1, cc-pVDZ: 10.22 eV
  outer 3a1, cc-pVTZ: 10.70 eV
  squared 2a1 amplitude of inner root, cc-pVTZ: 0.82
Checks in cc-pVDZ
  outer, difference of CCSD energies: 10.27 eV
  inner, difference of UHF energies: 28.85 eV
  UHF minus EOM, inner: 1.33 eV
Double ionization of one molecule, CCSD, cc-pVDZ
  singlet: 35.10 eV
  triplet: 37.61 eV
Point-charge estimate, cc-pVTZ
  two outer ionizations: 21.39 eV
  energy before repulsion: 6.38 eV
  repulsion at R: 4.36 eV
  ICD electron energy: 2.01 eV
  ICD electron energy: 3.23 e-19 J
  same in cc-pVDZ: 2.73 eV
  basis shift, TZ minus DZ: -0.71 eV
  opening distance R_min: 2.26 angstrom
Pair effects at R, HF, aug-cc-pVDZ (cc-pVDZ in brackets)
  ion-ion repulsion W: 3.98 (4.02) eV
  ion-neutral V, hole on A: 0.25 (0.23) eV
  ion-neutral V, hole on B: -0.90 (-0.83) eV
  fully relaxed V, hole on A, cc-pVDZ: 0.18 eV
  W minus point-charge value: -0.38 eV
  correction to E_e, hole on A: 0.62 eV
  correction to E_e, hole on B: -0.52 eV
  corrected E_e, hole on A: 2.64 eV
  corrected E_e, hole on B: 1.50 eV
Far test at 30 angstrom, UHF, cc-pVDZ
  W from pair energies: 0.4764 eV
  point charges: 0.4800 eV
  charge-dipole term: -0.0034 eV
Photon at 13.5 nm: 91.8 eV
First photoelectron from 2a1: 64.1 eV
checks complete
```
